# Shot Noise of a Multichannel Filament and Its Fano Factor: verification in Python

```python
"""
Result under test: zero-frequency shot noise of a coherent multichannel filament,
    S = 2 e I F,   F = sum T_n (1 - T_n) / sum T_n,
for kT << eV and transmissions constant over the bias window.
T_n: eigenvalues of t^dagger t (t = transmission matrix); I: mean current;
S: one-sided current noise density; e: elementary charge; G0 = 2 e^2 / h.
Independent roads: many-fermion counting, lattice time evolution, quadrature.
Example: saddle-shaped neck of a reduced anatase TiO2 filament along the c axis.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.special import expit

e, h, hbar, kB = const.e, const.h, const.hbar, const.k
G0 = 2 * e**2 / h
HB2 = hbar**2 / (const.m_e * e) * 1e18      # hbar^2/m_e in eV nm^2
rng = np.random.default_rng(7)


def fano(T):
    T = np.asarray(T)
    return np.sum(T * (1 - T)) / np.sum(T)


# ---------- many-fermion counting for one wave-packet slot ----------
M = 3
gauss = rng.normal(size=(2*M, 2*M)) + 1j * rng.normal(size=(2*M, 2*M))
smat = np.linalg.qr(gauss)[0]
tmat = smat[M:, :M]
T_slot = np.linalg.svd(tmat, compute_uv=False)**2
P_modes = np.sum(abs(tmat)**2, axis=0)


def count_transfer(fL, fR):
    """Mean and variance of transferred number, from Slater-determinant minors."""
    occ = np.array([fL]*M + [fR]*M)
    total = first = second = 0.0
    for size in range(2*M + 1):
        subsets = list(combinations(range(2*M), size))
        for inp in subsets:
            filled = np.isin(np.arange(2*M), inp)
            weight = np.prod(np.where(filled, occ, 1 - occ))
            if weight == 0:
                continue
            for out in subsets:
                amp = np.linalg.det(smat[np.ix_(out, inp)]) if size else 1.0
                prob = weight * abs(amp)**2
                moved = sum(j >= M for j in out) - sum(j >= M for j in inp)
                total += prob
                first += prob * moved
                second += prob * moved**2
    assert abs(total - 1) < 1e-10
    return first, second - first**2


for fL, fR in [(1.0, 0.0), (0.7, 0.2), (0.4, 0.4)]:
    mean, var = count_transfer(fL, fR)
    var_formula = np.sum(T_slot * (fL*(1-fL) + fR*(1-fR))
                         + T_slot * (1-T_slot) * (fL-fR)**2)
    assert abs(mean - np.sum(T_slot) * (fL-fR)) < 1e-10
    assert abs(var - var_formula) < 1e-10
mean_slot, var_slot = count_transfer(1.0, 0.0)
assert abs(var_slot / mean_slot - fano(T_slot)) < 1e-10
assert fano(P_modes) > fano(T_slot) + 1e-3

# ---------- lattice time evolution: left side full, right side empty ----------
# Hopping energy is 1 and hbar is 1 in this block.
layers = 120
rot1 = np.linalg.qr(rng.normal(size=(3, 3)))[0]
rot2 = np.linalg.qr(rng.normal(size=(3, 3)))[0]
W = rot1 @ np.diag([0.7, 0.5, 0.3]) @ rot2
D = rng.normal(size=(3, 3))
D = D + D.T
D *= 0.2 / np.linalg.norm(D, 2)
hops = -np.ones(2*layers - 1)
hops[layers - 1] = 0.0
H = np.kron(np.diag(hops, 1) + np.diag(hops, -1), np.eye(3))
cut = 3 * layers
H[cut-3:cut, cut-3:cut] = D
H[cut-3:cut, cut:cut+3] = W
H[cut:cut+3, cut-3:cut] = W.T
levels, vecs = np.linalg.eigh(H)


def lattice_counts(time):
    U = (vecs[cut:] * np.exp(-1j * levels * time)) @ vecs[:cut].T
    C = U @ U.conj().T
    mean_number = np.trace(C).real
    return np.array([mean_number, mean_number - np.sum(abs(C)**2)])


t1, t2 = 50.0, 100.0
slope_lattice = (lattice_counts(t2) - lattice_counts(t1)) / (t2 - t1)
junction = np.block([[D, W], [W.T, np.zeros((3, 3))]])
nk = 600
slope_scatt = np.zeros(2)
for k in (np.arange(nk) + 0.5) * np.pi / nk:
    G = np.linalg.inv((-2*np.cos(k) + np.exp(1j*k)) * np.eye(6) - junction)
    T = np.linalg.svd(2*np.sin(k) * G[3:, :3], compute_uv=False)**2
    measure = 2*np.sin(k) * (np.pi/nk) / (2*np.pi)
    slope_scatt += measure * np.array([T.sum(), np.sum(T*(1-T))])
assert np.all(abs(slope_lattice / slope_scatt - 1) < 0.02)  # finite-time transients


# ---------- energy integrals and closed thermal formula ----------
def integrate_noise(trans, centre, volt, temp):
    """Current (A) and noise (A^2/Hz); energies in eV, trans(E) gives channels x E."""
    kT = kB * temp / e
    span = volt/2 + 40*kT
    E = np.linspace(centre - span, centre + span, 20001)
    fL = expit(-(E - centre - volt/2) / kT)
    fR = expit(-(E - centre + volt/2) / kT)
    T = trans(E)
    current = G0 * trapezoid(np.sum(T, axis=0) * (fL-fR), E)
    kernel = np.sum(T, axis=0) * (fL*(1-fL) + fR*(1-fR)) \
        + np.sum(T*(1-T), axis=0) * (fL-fR)**2
    return current, 2 * e * G0 * trapezoid(kernel, E)


def closed_noise(T, volt, temp):
    x = e * volt / (2*kB*temp)
    return 4*kB*temp*G0*np.sum(T**2) + 2*e*volt/np.tanh(x)*G0*np.sum(T*(1-T))


def constant_T(E):
    return T_slot[:, None] * np.ones_like(E)


for volt, temp in [(1e-3, 4.2), (1e-2, 4.2), (1e-2, 77.0)]:
    cur, noise = integrate_noise(constant_T, 0.0, volt, temp)
    noise0 = integrate_noise(constant_T, 0.0, 0.0, temp)[1]
    x = e * volt / (2*kB*temp)
    assert abs(cur / (G0*volt*T_slot.sum()) - 1) < 1e-6
    assert abs(noise / closed_noise(T_slot, volt, temp) - 1) < 1e-6
    assert abs((noise-noise0)/(2*e*cur) - fano(T_slot)*(1/np.tanh(x)-1/x)) < 1e-6


# ---------- barrier transmission by solving the wave equation ----------
def wave_transmission(k2, X):
    """psi'' = -k2(x) psi, outgoing wave at +X, incident amplitude read at -X."""
    def local(x):
        k = np.sqrt(k2(x))
        slope = (k2(x + 1e-4) - k2(x - 1e-4)) / 2e-4
        return k, slope / (4*k**2)
    k, s = local(X)
    psi = 1/np.sqrt(k) + 0j
    sol = solve_ivp(lambda x, y: [y[1], -k2(x)*y[0]], (X, -X),
                    [psi, (1j*k - s)*psi], method="DOP853", rtol=1e-9, atol=1e-11)
    k, s = local(-X)
    incident = np.sqrt(k) * (sol.y[1, -1] + (s + 1j*k)*sol.y[0, -1]) / (2j*k)
    return 1 / abs(incident)**2


for eps in (-0.3, 0.0, 0.2):      # energy from the barrier top in units of hbar omega
    numeric = wave_transmission(lambda x: x**2 + 2*eps, 12.0)
    assert abs(numeric - expit(2*np.pi*eps)) < 1e-3

# ---------- example: neck of an anatase TiO2 filament ----------
m_t, m_l = 0.4, 4.0               # rough masses / m_e: transverse, along the filament
U_t, a_y, a_z = 1.0, 2.5, 3.0     # eV, nm, nm
U_x, L_x = 0.3, 1.0               # eV, nm
E_F = 0.42                        # eV above the potential at the neck centre
V, temp = 0.010, 4.2              # V, K


def quantum(U, length, mass):
    return np.sqrt(2*U*HB2/mass) / length


def neck_levels(mt):
    n = np.arange(6)
    return np.sort((quantum(U_t, a_y, mt)*(n[:, None]+0.5)
                    + quantum(U_t, a_z, mt)*(n[None, :]+0.5)).ravel())


def neck_trans(E, mt=m_t, ml=m_l):
    E = np.atleast_1d(E)
    return expit(2*np.pi*(E[None, :] - neck_levels(mt)[:, None])
                 / quantum(U_x, L_x, ml))


grid = np.linspace(-6, 6, 1201)
step = grid[1] - grid[0]
kin = HB2 / (2*m_t*step**2)
fd = eigh_tridiagonal(2*kin + U_t*(grid/a_y)**2, -kin*np.ones(grid.size-1),
                      select="i", select_range=(0, 1))[0]
assert np.allclose(fd, quantum(U_t, a_y, m_t)*np.array([0.5, 1.5]), rtol=1e-3)

T_n = neck_trans(E_F)[:, 0]
E_n = neck_levels(m_t)
G = G0 * T_n.sum()
I = G * V
F = fano(T_n)
S_shot = 2*e*I*F
S_full = closed_noise(T_n, V, temp)
S_eq = 4*kB*temp*G
x = e*V/(2*kB*temp)
I_E, S_E = integrate_noise(neck_trans, E_F, V, temp)
assert abs(I_E/I - 1) < 0.03 and abs(S_E/S_full - 1) < 0.03

# Neglected effects, sized for the same numbers
T_tail = []
for level in E_n[:4]:
    Ex = E_F - level + U_x
    T_tail.append(wave_transmission(
        lambda q: 2*m_l/HB2*(Ex - U_x/np.cosh(q/L_x)**2), 8*L_x))
F_tail = fano(T_tail)
F_heavy = fano(neck_trans(E_F, 1.1*m_t, 1.1*m_l))
F_iso = fano(neck_trans(E_F, m_t, m_t))
I300, S300 = integrate_noise(neck_trans, E_F, V, 300.0)
S300_eq = integrate_noise(neck_trans, E_F, 0.0, 300.0)[1]
R_side = 50.0                     # ohm, rough electrode resistance on each side
heat = I*V/2
lorenz = np.pi**2/3*(kB/e)**2
T_hot = np.sqrt(temp**2 + 2*R_side*heat/lorenz)
ode = solve_ivp(lambda r, y: heat/(lorenz*y), (0, R_side), [temp], rtol=1e-9)
assert abs(ode.y[0, -1]/T_hot - 1) < 1e-5
F_hot = (closed_noise(T_n, V, T_hot) - S_eq) / (2*e*I)
flicker = 1e-6                    # rough S_I f / I^2 from moving vacancies
f_corner = flicker*I/(2*e*F)
E_phonon = 0.04                   # eV, rough polar optical phonon
t_neck = hbar/(quantum(U_x, L_x, m_l)*e)
t_inel = 1e-12                    # s, rough inelastic time
m_dos = (m_t**2*m_l)**(1/3)
dens = (2*m_dos*(E_F+U_x)/HB2)**1.5/(3*np.pi**2)*1e21

print(f"Counting test: eigenvalues T = {np.round(T_slot, 4)}")
print(f"Counting test: mode probabilities P = {np.round(P_modes, 4)}")
print(f"Counting test: variance/mean = {var_slot/mean_slot:.5f}")
print(f"Counting test: F from eigenvalues = {fano(T_slot):.5f}")
print(f"Counting test: wrong F from modes = {fano(P_modes):.5f}")
print(f"Lattice: mean rate, evolution = {slope_lattice[0]:.5f} (hopping/hbar)")
print(f"Lattice: mean rate, scattering = {slope_scatt[0]:.5f} (hopping/hbar)")
print(f"Lattice: variance rate, evolution = {slope_lattice[1]:.5f} (hopping/hbar)")
print(f"Lattice: variance rate, scattering = {slope_scatt[1]:.5f} (hopping/hbar)")
print(f"Lattice: F evolution = {slope_lattice[1]/slope_lattice[0]:.4f}, "
      f"scattering = {slope_scatt[1]/slope_scatt[0]:.4f}")
print(f"Input masses: transverse {m_t}, longitudinal {m_l} m_e (rough)")
print(f"Input transverse: U_t = {U_t} eV, a = {a_y} nm, b = {a_z} nm")
print(f"Input longitudinal: U_x = {U_x} eV, L = {L_x} nm")
print(f"Input: E_F = {E_F} eV, V = {V*1e3:.0f} mV, temperature = {temp} K")
print(f"hbar omega_y = {quantum(U_t, a_y, m_t):.4f} eV")
print(f"hbar omega_z = {quantum(U_t, a_z, m_t):.4f} eV")
print(f"hbar omega_x = {quantum(U_x, L_x, m_l):.4f} eV")
print(f"Opening width hbar omega_x/(2 pi) = "
      f"{quantum(U_x, L_x, m_l)/(2*np.pi)*1e3:.2f} meV")
for j in range(4):
    print(f"Channel {j+1}: E = {E_n[j]:.4f} eV, T = {T_n[j]:.6f}, "
          f"weight = {T_n[j]/T_n.sum():.6f}, 1-T = {1-T_n[j]:.6f}")
print(f"Sum T = {T_n.sum():.5f}, sum T(1-T) = {np.sum(T_n*(1-T_n)):.5f}")
print(f"G0 = {G0*1e6:.3f} uS, conductance = {G*1e6:.2f} uS")
print(f"Resistance = {1/G/1e3:.3f} kohm, current = {I*1e6:.4f} uA")
print(f"Fano factor F = {F:.4f}")
print(f"Zero-temperature shot noise 2eIF = {S_shot:.4e} A^2/Hz")
print(f"Its square root = {np.sqrt(S_shot)*1e15:.1f} fA/sqrt(Hz)")
print(f"Noise at 4.2 K: bias on {S_full:.4e}, bias off {S_eq:.4e} A^2/Hz")
print(f"x = eV/2kT = {x:.3f}, coth x - 1/x = {1/np.tanh(x)-1/x:.4f}")
print(f"Total noise/(2eI) = {S_full/(2*e*I):.4f}")
print(f"Excess noise/(2eI) = {(S_full-S_eq)/(2*e*I):.4f}")
print(f"T(E) in full: current {100*(I_E/I-1):+.3f} %, noise {100*(S_E/S_full-1):+.3f} %")
print(f"F with sech^2 barrier tail = {F_tail:.4f}")
print(f"F with masses 10 % larger = {F_heavy:.4f}")
print(f"F if longitudinal mass = transverse mass: {F_iso:.4f}")
print(f"300 K: current {I300*1e6:.4f} uA, noise {S300:.4e} A^2/Hz")
print(f"300 K: bias-off noise {S300_eq:.4e} A^2/Hz, "
      f"excess {100*(S300/S300_eq-1):.3f} %")
print(f"Electrode resistance per side = {R_side:.0f} ohm (rough)")
print(f"Heat per side = {heat*1e9:.3f} nW, hot-end bound = {T_hot:.2f} K")
print(f"Apparent excess Fano factor with hot electrodes = {F_hot:.4f}")
print(f"Series resistance multiplies noise by {(1+2*R_side*G)**-2:.4f}")
print(f"1/f strength = {flicker:.0e} (rough), corner = {f_corner/1e6:.2f} MHz")
print(f"Quantum frequency limit eV/h = {e*V/h/1e12:.3f} THz")
print(f"Optical phonon = {E_phonon*1e3:.0f} meV (rough), "
      f"eV/phonon energy = {V/E_phonon:.3f}")
print(f"Phonon occupation at 300 K = {1/np.expm1(E_phonon*e/(kB*300)):.3f}")
print(f"Neck time 1/omega_x = {t_neck*1e15:.2f} fs, "
      f"over rough 1 ps inelastic time = {t_neck/t_inel:.4f}")
print(f"Mean field V/(2L) = {V/(2*L_x*1e-7)/1e6:.3f} MV/cm")
print(f"Electron density of filament body = {dens:.2e} cm^-3")
print("no test failed")
```

Output:

```
Counting test: eigenvalues T = [0.9913 0.6471 0.0059]
Counting test: mode probabilities P = [0.7807 0.1311 0.7324]
Counting test: variance/mean = 0.14772
Counting test: F from eigenvalues = 0.14772
Counting test: wrong F from modes = 0.29261
Lattice: mean rate, evolution = 0.95410 (hopping/hbar)
Lattice: mean rate, scattering = 0.95419 (hopping/hbar)
Lattice: variance rate, evolution = 0.33924 (hopping/hbar)
Lattice: variance rate, scattering = 0.33933 (hopping/hbar)
Lattice: F evolution = 0.3556, scattering = 0.3556
Input masses: transverse 0.4, longitudinal 4.0 m_e (rough)
Input transverse: U_t = 1.0 eV, a = 2.5 nm, b = 3.0 nm
Input longitudinal: U_x = 0.3 eV, L = 1.0 nm
Input: E_F = 0.42 eV, V = 10 mV, temperature = 4.2 K
hbar omega_y = 0.2469 eV
hbar omega_z = 0.2058 eV
hbar omega_x = 0.1069 eV
Opening width hbar omega_x/(2 pi) = 17.02 meV
Channel 1: E = 0.2263 eV, T = 0.999989, weight = 0.729053, 1-T = 0.000011
Channel 2: E = 0.4321 eV, T = 0.329671, weight = 0.240350, 1-T = 0.670329
Channel 3: E = 0.4732 eV, T = 0.041964, weight = 0.030594, 1-T = 0.958036
Channel 4: E = 0.6378 eV, T = 0.000003, weight = 0.000002, 1-T = 0.999997
Sum T = 1.37163, sum T(1-T) = 0.26121
G0 = 77.481 uS, conductance = 106.27 uS
Resistance = 9.410 kohm, current = 1.0627 uA
Fano factor F = 0.1904
Zero-temperature shot noise 2eIF = 6.4851e-26 A^2/Hz
Its square root = 254.7 fA/sqrt(Hz)
Noise at 4.2 K: bias on 8.4807e-26, bias off 2.4650e-26 A^2/Hz
x = eV/2kT = 13.815, coth x - 1/x = 0.9276
Total noise/(2eI) = 0.2490
Excess noise/(2eI) = 0.1767
T(E) in full: current +0.123 %, noise -0.041 %
F with sech^2 barrier tail = 0.1928
F with masses 10 % larger = 0.1982
F if longitudinal mass = transverse mass: 0.2908
300 K: current 1.2145 uA, noise 2.0171e-24 A^2/Hz
300 K: bias-off noise 2.0114e-24 A^2/Hz, excess 0.281 %
Electrode resistance per side = 50 ohm (rough)
Heat per side = 5.314 nW, hot-end bound = 6.28 K
Apparent excess Fano factor with hot electrodes = 0.2056
Series resistance multiplies noise by 0.9791
1/f strength = 1e-06 (rough), corner = 17.42 MHz
Quantum frequency limit eV/h = 2.418 THz
Optical phonon = 40 meV (rough), eV/phonon energy = 0.250
Phonon occupation at 300 K = 0.270
Neck time 1/omega_x = 6.16 fs, over rough 1 ps inelastic time = 0.0062
Mean field V/(2L) = 0.050 MV/cm
Electron density of filament body = 2.22e+21 cm^-3
no test failed
```
